# Counting the Pb spins of one transistor against a spectrometer's limit: test program

```python
"""
Result under test: a 1 um^2 transistor with 1e12 Pb centres/cm^2 holds 1e4
spins, six orders below a conventional spin-resonance limit of 1e10 spins.
The size of that limit is derived for a critically coupled TE102 cavity:
  N_min = (sqrt(2)/h1) * 8 V_eff / (p hbar gamma^2 mu0 Q0 T2)
          * sqrt(k T df / P)
p: thermal polarization, gamma: gyromagnetic ratio, Q0: unloaded quality
factor, T2: transverse relaxation time from the Lorentzian line width,
V_eff: integral of B^2 over the cavity divided by B^2 at the sample,
P: microwave power, df: detection bandwidth, h1: largest first harmonic of
the field-modulated unit Lorentzian. SI units unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import minimize

kB, h, hbar, mu0, c = const.k, const.h, const.hbar, const.mu_0, const.c
muB = const.physical_constants["Bohr magneton"][0]
rng = np.random.default_rng(7)

# ---------- inputs (rough typical values) ----------
density_cm2 = 1e12
side_um = 1.0
limit_conventional = 1e10
temperature = 300.0
g_factor, g_low, g_high = 2.005, 2.001, 2.009
level_plus, level_minus, level_spread = 0.30, 0.80, 0.08   # eV above Ev
fermi_mid, fermi_high = 0.56, 0.95                       # eV above Ev
a, b, d = 0.023, 0.010, 0.043                            # cavity edges, m
Q0 = 6000.0
bandwidth = 1.0
power_bench, width_bench = 0.2, 1e-4                     # W, T
power_pb, width_pb = 1e-3, 2e-4                          # W, T
gamma = g_factor * muB / hbar

# ---------- number of centres ----------
side_cm = side_um * 1e-4
area_cm2 = side_cm**2
number = density_cm2 * area_cm2
spacing_cm = density_cm2**-0.5
sites = (np.arange(1000) + 0.5) * spacing_cm
counted = np.sum((sites[:, None] < side_cm) & (sites[None, :] < side_cm))
assert abs(counted - number) < 1e-6 * number
tiles = 20
points = rng.random((2, int(round(number * tiles**2)))) * tiles
cell = points[0].astype(int) * tiles + points[1].astype(int)
counts = np.bincount(cell, minlength=tiles**2)
assert abs(counts.std() / np.sqrt(number) - 1) < 0.15  # 400 tiles: 3.5% error

# ---------- neutral fraction ----------
kT_eV = kB * temperature / const.e


def neutral_fraction(fermi, shift=0.0):
    return 2 / (2 + np.exp((level_plus + shift - fermi) / kT_eV)
                + np.exp((fermi - level_minus - shift) / kT_eV))


n_op = np.diag([0.0, 1.0])
n_up, n_dn = np.kron(n_op, np.eye(2)), np.kron(np.eye(2), n_op)
repulsion = level_minus - level_plus
for fermi in (0.25, 0.33, fermi_mid, 0.78, fermi_high):
    grand = (level_plus - fermi) * (n_up + n_dn) + repulsion * n_up @ n_dn
    rho = expm(-grand / kT_eV)
    single = n_up + n_dn - 2 * n_up @ n_dn
    direct = np.trace(rho @ single) / np.trace(rho)
    assert abs(direct - neutral_fraction(fermi)) < 1e-9
shifts = np.linspace(-6, 6, 4001) * level_spread
weights = np.exp(-0.5 * (shifts / level_spread)**2)
neutral_disorder = (np.sum(weights * neutral_fraction(fermi_mid, shifts))
                    / weights.sum())

# ---------- cavity: frequency and effective volume ----------
frequency = c / 2 * np.sqrt(1 / a**2 + 4 / d**2)
omega = 2 * np.pi * frequency
volume = a * b * d
V_eff = volume / 4 * (1 + (d / (2 * a))**2)
x, z = np.linspace(0, a, 801), np.linspace(0, d, 801)
E_y = np.sin(np.pi * x / a)[:, None] * np.sin(2 * np.pi * z / d)[None, :]
dE_dx, dE_dz = np.gradient(E_y, x, z, edge_order=2)
curl2 = dE_dx**2 + dE_dz**2


def integrate_area(f):
    return np.trapezoid(np.trapezoid(f, z, axis=1), x) if hasattr(
        np, "trapezoid") else np.trapz(np.trapz(f, z, axis=1), x)


V_numeric = b * integrate_area(curl2) / curl2[400, 400]
omega_numeric = c * np.sqrt(integrate_area(curl2) / integrate_area(E_y**2))
assert abs(V_numeric / V_eff - 1) < 1e-3
assert abs(omega_numeric / omega - 1) < 1e-3

# ---------- thermal polarization ----------
field = h * frequency / (g_factor * muB)


def polarization(T):
    return np.tanh(h * frequency / (2 * kB * T))


sx = np.array([[0, 1], [1, 0]]) / 2
sz = np.diag([0.5, -0.5])
spin_along_field = 0.6 * sx + 0.8 * sz
for T in (4.2, temperature):
    rho = expm(-g_factor * muB * field * spin_along_field / (kB * T))
    direct = -2 * np.trace(rho @ spin_along_field) / np.trace(rho)
    assert abs(direct / polarization(T) - 1) < 1e-9
p = polarization(temperature)


# ---------- absorbed power, with saturation ----------
def absorbed_power(moment, w, w1, T1, T2, gyro):
    return moment * w * w1**2 * T2 / (gyro * (1 + w1**2 * T1 * T2))


def bloch_lab(t, M, w1, T1, T2):
    Bx = 2 * w1 * np.cos(t)          # resonance at unit frequency, gyro = 1
    return [M[1] - M[0] / T2, M[2] * Bx - M[0] - M[1] / T2,
            -M[1] * Bx - (M[2] - 1) / T1]


t_end = 2 * np.pi * 300
t_late = t_end - 20 * np.pi + np.arange(640) * 2 * np.pi / 64
for w1 in (0.002, 0.01):
    run = solve_ivp(bloch_lab, (0, t_end), [0, 0, 1], method="DOP853",
                    t_eval=t_late, args=(w1, 100.0, 100.0),
                    rtol=1e-8, atol=1e-10)
    direct = np.mean(run.y[0] * 2 * w1 * np.sin(t_late))
    assert abs(direct / absorbed_power(1, 1, w1, 100, 100, 1) - 1) < 3e-3


# ---------- line width and field modulation ----------
def T2_from_width(width):
    return 2 / (np.sqrt(3) * gamma * width)


T2_pb = T2_from_width(width_pb)
offset = np.linspace(-5, 5, 200001) * width_pb
slope = np.gradient(1 / (1 + (gamma * offset * T2_pb)**2), offset)
width_numeric = abs(offset[slope.argmax()] - offset[slope.argmin()])
assert abs(width_numeric / width_pb - 1) < 1e-3


def harmonic(delta, m):
    s = 1 + 1j * delta
    return -2 / m * np.imag(s / np.sqrt(s**2 + m**2))


best = minimize(lambda v: -abs(harmonic(v[0], v[1])), [1.0, 1.5],
                method="Nelder-Mead", options={"xatol": 1e-7, "fatol": 1e-12})
delta_best, m_best = best.x
h1 = -best.fun
theta = 2 * np.pi * np.arange(256) / 256
grid_max = 0.0
for delta in np.linspace(0, 6, 61):
    for m in np.linspace(0.1, 8, 80):
        line = 1 / (1 + (delta + m * np.cos(theta))**2)
        direct = 2 * np.mean(line * np.cos(theta))
        assert abs(direct - harmonic(delta, m)) < 1e-6
        grid_max = max(grid_max, abs(direct))
assert grid_max <= h1 + 1e-6 and grid_max > 0.99 * h1

# ---------- noise after demodulation, unit kT and unit sampling step ----------
for n in (1024, 4096):
    t = np.arange(n)
    carrier = np.cos(2 * np.pi * 225 / 1024 * t)
    modulation = np.cos(2 * np.pi * 4 / 1024 * t)
    reference = 2 * carrier * modulation
    line = 1 / (1 + (delta_best + m_best * modulation)**2)
    signal = np.mean(np.sqrt(2) * line * carrier * reference)
    assert abs(abs(signal) / (h1 / np.sqrt(2)) - 1) < 1e-3
    noise = rng.normal(0, np.sqrt(0.5), (2000, n)) @ reference / n
    assert abs(noise.std() / np.sqrt(1 / (2 * n)) - 1) < 0.07  # 1.6% error


# ---------- smallest detectable number of spins ----------
def min_spins(power, width):
    T2 = T2_from_width(width)
    per_spin = p * hbar * gamma**2 * mu0 * Q0 * T2 / (8 * V_eff)
    return (np.sqrt(2) / h1 / per_spin
            * np.sqrt(kB * temperature * bandwidth / power))


def rotating_field(power):
    return np.sqrt(power * Q0 * mu0 / (2 * omega * V_eff))


def signal_to_noise(spins, power, width):
    """Bloch steady state, cavity mode equation, then demodulation."""
    B1, T2 = rotating_field(power), T2_from_width(width)
    w1 = 1e-3 / T2                   # weak drive; response scales with B1
    bloch = np.array([[-1 / T2, w1], [-w1, -1 / T2]])
    My = np.linalg.solve(bloch, [0, -1 / T2])[0] * (gamma * B1 / w1)
    P_spin = omega * B1 * spins * p * gamma * hbar / 2 * My
    energy = V_numeric * (2 * B1)**2 / (2 * mu0)
    k_wall, k_spin = omega / Q0, P_spin / energy
    mode = 2 * np.sqrt(k_wall * power) / (2 * k_wall + k_spin)
    reflected = abs(np.sqrt(k_wall) * mode - np.sqrt(power))
    return (reflected * h1 / np.sqrt(2)
            / np.sqrt(kB * temperature * bandwidth))


N_bench = min_spins(power_bench, width_bench)
N_pb = min_spins(power_pb, width_pb)
for spins, power, width in ((N_bench, power_bench, width_bench),
                            (N_pb, power_pb, width_pb)):
    assert abs(signal_to_noise(spins, power, width) - 1) < 3e-3
assert 1 / 3 < N_bench / limit_conventional < 3
assert N_pb > limit_conventional
gap = limit_conventional / number
assert abs(np.log10(gap) - 6) < 1e-9

# ---------- sizes of consequences and neglected effects ----------
B1_pb = rotating_field(power_pb)
T1_half = 1 / ((gamma * B1_pb)**2 * T2_pb)
averaging = 1 / (2 * bandwidth)
years = averaging * gap**2 / const.year
dipolar = mu0 * g_factor * muB / 2 / (4 * np.pi * (spacing_cm * 1e-2)**3)
g_spread = h * frequency / muB * (1 / g_low - 1 / g_high)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Pb density", density_cm2, "cm^-2")
show("gate area", area_cm2, "cm^2")
show("centres in device", number)
show("random spread of count", np.sqrt(number))
show("spacing scale", spacing_cm * 1e7, "nm")
show("conventional limit", limit_conventional, "spins")
show("limit / device count", gap)
show("orders of magnitude", np.log10(gap))
show("devices needed", gap)
show("total gate area needed",
     limit_conventional / density_cm2 * 100, "mm^2")
show("temperature", temperature, "K")
show("level +/0 above Ev (rough)", level_plus, "eV")
show("level 0/- above Ev (rough)", level_minus, "eV")
show("level spread (rough)", level_spread, "eV")
show("midgap Fermi level", fermi_mid, "eV")
show("neutral fraction, midgap", neutral_fraction(fermi_mid), "", 6)
show("same with level spread", neutral_disorder)
show("high Fermi level", fermi_high, "eV")
show("neutral fraction, high, no level spread", neutral_fraction(fermi_high), "", 3)
show("neutral spins, high, no level spread", number * neutral_fraction(fermi_high), "", 3)
print(f"cavity edges: {a*100:.1f} x {b*100:.1f} x {d*100:.1f} cm")
show("unloaded Q0", Q0)
show("cavity frequency", frequency / 1e9, "GHz")
show("resonance field", field * 1e3, "mT")
show("effective volume", V_eff * 1e6, "cm^3", 3)
show("g factor (rough)", g_factor)
show("polarization", p, "", 3)
show("net polarized spins in device", number * p, "", 3)
show("largest first harmonic h1", h1)
show("modulation loss sqrt(2)/h1", np.sqrt(2) / h1)
show("best offset", delta_best, "half-widths", 3)
show("best modulation amplitude", m_best, "half-widths", 3)
show("bandwidth", bandwidth, "Hz")
show("averaging time", averaging, "s")
show("benchmark power", power_bench * 1e3, "mW")
show("benchmark line width", width_bench * 1e3, "mT")
show("benchmark T2", T2_from_width(width_bench) * 1e9, "ns", 3)
show("benchmark N_min", N_bench, "spins", 3)
show("Pb power", power_pb * 1e3, "mW")
show("Pb line width (rough)", width_pb * 1e3, "mT")
show("Pb T2", T2_pb * 1e9, "ns", 3)
show("Pb N_min", N_pb, "spins", 3)
show("Pb gap in orders", np.log10(N_pb / number), "", 3)
show("Pb rotating field B1", B1_pb * 1e6, "uT", 3)
show("T1 that halves Pb absorption", T1_half * 1e6, "us", 3)
show("averaging to close 1e10 gap", years, "years", 3)
show("dipolar field at spacing", dipolar * 1e6, "uT", 3)
print(f"g range (rough): {g_low:.3f} to {g_high:.3f}")
show("field spread from g range", g_spread * 1e3, "mT", 3)
show("polarization at 4.2 K", polarization(4.2), "", 3)
show("polarization gain at 4.2 K", polarization(4.2) / p, "", 3)
print("tests ok")
```

Output:

```
Pb density: 1e+12 cm^-2
gate area: 1e-08 cm^2
centres in device: 1e+04
random spread of count: 100
spacing scale: 10 nm
conventional limit: 1e+10 spins
limit / device count: 1e+06
orders of magnitude: 6
devices needed: 1e+06
total gate area needed: 1 mm^2
temperature: 300 K
level +/0 above Ev (rough): 0.3 eV
level 0/- above Ev (rough): 0.8 eV
level spread (rough): 0.08 eV
midgap Fermi level: 0.56 eV
neutral fraction, midgap: 0.999932
same with level spread: 0.9953
high Fermi level: 0.95 eV
neutral fraction, high, no level spread: 0.00601
neutral spins, high, no level spread: 60.1
cavity edges: 2.3 x 1.0 x 4.3 cm
unloaded Q0: 6000
cavity frequency: 9.544 GHz
resonance field: 340.1 mT
effective volume: 4.63 cm^3
g factor (rough): 2.005
polarization: 0.000763
net polarized spins in device: 7.63
largest first harmonic h1: 0.5
modulation loss sqrt(2)/h1: 2.828
best offset: 1.73 half-widths
best modulation amplitude: 2 half-widths
bandwidth: 1 Hz
averaging time: 0.5 s
benchmark power: 200 mW
benchmark line width: 0.1 mT
benchmark T2: 65.5 ns
benchmark N_min: 1.22e+10 spins
Pb power: 1 mW
Pb line width (rough): 0.2 mT
Pb T2: 32.7 ns
Pb N_min: 3.45e+11 spins
Pb gap in orders: 7.54
Pb rotating field B1: 3.68 uT
T1 that halves Pb absorption: 72.4 us
averaging to close 1e10 gap: 1.59e+04 years
dipolar field at spacing: 0.93 uT
g range (rough): 2.001 to 2.009
field spread from g range: 1.36 mT
polarization at 4.2 K: 0.0545
polarization gain at 4.2 K: 71.4
tests ok
```
